# Bottom-to-Top Coverage of a Trench with a Reactive Floor: a numerical check

```python
# Bottom-to-top coverage of a trench whose floor reacts like its walls.
# Result under test:
#   S = C(L)/C(0) = 1 / (cosh(phi) + phi/(2A) * sinh(phi)),
#   phi^2 = 2 k L^2 / (D w),  A = L/w,  beta = phi/(2A) = sqrt(k w/(2 D)).
# C: precursor concentration, w: width, L: depth, D: diffusivity,
# k: first-order surface reaction velocity, s: sticking probability,
# v: mean thermal speed. An inert floor gives 1/cosh(phi).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def coverage(phi, aspect):
    return 1 / (np.cosh(phi) + phi / (2 * aspect) * np.sinh(phi))


def integrate_balance(k, D, w, L):
    """Integrate the slice balance upward from the reacting floor.
    Returns coverage and the floor's share of total consumption."""
    def rhs(y, u):
        return [u[1], 2 * k / (D * w) * u[0], u[0]]
    sol = solve_ivp(rhs, (0, L), [1.0, k / D, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    top, _, area = sol.y[:, -1]
    return 1 / top, k * w / (k * w + 2 * k * area)


def robin_end(k, h):
    return k / (1 + k * h / 2) / h


def coverage_2d(k, aspect, nx=16, nz=240):
    """Finite volumes for Laplace's equation in the trench, w = D = 1."""
    hx, hz = 1 / nx, aspect / nz
    dx = np.full(nx, 2 / hx**2)
    dx[[0, -1]] = 1 / hx**2 + robin_end(k, hx)
    dz = np.full(nz, 2 / hz**2)
    dz[0] = 3 / hz**2
    dz[-1] = 1 / hz**2 + robin_end(k, hz)
    ox = np.full(nx - 1, -1 / hx**2)
    oz = np.full(nz - 1, -1 / hz**2)
    Kx = diags([ox, dx, ox], [-1, 0, 1])
    Kz = diags([oz, dz, oz], [-1, 0, 1])
    K = kron(Kz, identity(nx)) + kron(identity(nz), Kx)
    source = np.zeros((nz, nx))
    source[0] = 2 / hz**2
    conc = spsolve(K.tocsc(), source.ravel()).reshape(nz, nx)
    return conc[-1].mean() / (1 + k * hz / 2)


def ballistic(aspect, s_wall, s_floor, n_wall=200, n_floor=20):
    """Collisionless transport with diffuse re-emission, crossed strings.
    Field flux is 1. Returns mean floor flux and flux on topmost wall."""
    zs = np.linspace(0, aspect, n_wall + 1)
    xs = np.linspace(0, 1, n_floor + 1)
    left = np.column_stack([0 * zs, zs])
    floor = np.column_stack([xs, 0 * xs + aspect])
    right = np.column_stack([0 * zs + 1, zs[::-1]])
    pts = np.vstack([left, floor[1:], right[1:], left[:1]])
    G = np.hypot(pts[:, None, 0] - pts[None, :, 0],
                 pts[:, None, 1] - pts[None, :, 1])
    length = np.hypot(*np.diff(pts, axis=0).T)
    F = (G[:-1, :-1] + G[1:, 1:] - G[1:, :-1] - G[:-1, 1:])
    F = F / (2 * length[:, None])
    np.fill_diagonal(F, 0)
    stick = np.full(2 * n_wall + n_floor, float(s_wall))
    stick[n_wall:n_wall + n_floor] = s_floor
    M = np.eye(len(stick)) - F[:-1, :-1] * (1 - stick)[None, :]
    flux = np.linalg.solve(M, F[:-1, -1])
    return flux[n_wall:n_wall + n_floor].mean(), flux[0]


def random_flights(aspect, number=400000):
    """Transmission of an open slit with non-reacting walls."""
    rng = np.random.default_rng(7)
    sine = 1 - rng.random(number)
    z = rng.random(number) * np.sqrt(1 - sine**2) / sine
    passed = 0
    while z.size:
        passed += np.count_nonzero(z >= aspect)
        z = z[(z > 0) & (z < aspect)]
        sine = rng.uniform(-1, 1, z.size)
        z = z + sine / np.sqrt(1 - sine**2)
    return passed / number


# ---- tests of the general formulas ----
for k, D, w, L in [(0.3, 2.0, 1.0, 4.0), (0.05, 1.0, 0.5, 10.0),
                   (1.0, 3.0, 0.7, 1.5), (0.02, 0.8, 2.0, 30.0)]:
    S_num, share_num = integrate_balance(k, D, w, L)
    phi = L * np.sqrt(2 * k / (D * w))
    beta = np.sqrt(k * w / (2 * D))
    delta = np.arctanh(beta)
    assert abs(S_num / coverage(phi, L / w) - 1) < 1e-7
    assert abs(S_num * np.cosh(phi) * (1 + beta * np.tanh(phi)) - 1) < 1e-7
    assert abs(share_num * np.sinh(phi + delta) / np.sinh(delta) - 1) < 1e-7
    kappa = phi / L
    extra = brentq(lambda e: np.cosh(kappa * e)
                   / np.cosh(kappa * (L + e)) - S_num, 0, 5 * w)
    assert abs(extra / (w * np.arctanh(beta) / (2 * beta)) - 1) < 1e-5

# Weak reaction: phi = 0.1, A = 5
k_weak = 0.1**2 / (2 * 5**2)
S_weak = integrate_balance(k_weak, 1.0, 1.0, 5.0)[0]
assert abs((1 - S_weak) / (0.1**2 / 2 * (1 + 1 / 5)) - 1) < 0.01
assert abs(np.arccosh(1 / S_weak)**2 / 0.1**2 - (1 + 1 / 5)) < 3e-3
# Strong loss along the walls: phi = 8, A = 20
k_deep = 8.0**2 / (2 * 20**2)
S_deep = integrate_balance(k_deep, 1.0, 1.0, 20.0)[0]
assert abs(S_deep / (2 * np.exp(-8.0) / (1 + 8 / 40)) - 1) < 1e-5

# Two-dimensional diffusion: remaining difference is of order k w/D
k2d, A2d = 0.02, 10.0
phi2d = A2d * np.sqrt(2 * k2d)
S_2d = coverage_2d(k2d, A2d)
assert abs(S_2d / coverage(phi2d, A2d) - 1) < 6e-3
assert abs(S_2d * np.cosh(phi2d) - 1) > 0.05

# ---- worked example: silicon from disilane, rough values ----
T, P_mTorr, stick = 950.0, 0.1, 0.01
w, L = 200e-9, 2000e-9
A = L / w
kT = const.k * T
mass = (2 * 28.086 + 6 * 1.008) * const.atomic_mass
pressure = P_mTorr * 1e-3 * const.torr
v = np.sqrt(8 * kT / (np.pi * mass))
scale = np.sqrt(kT / mass)
one_way = scale * quad(lambda u: u * np.exp(-u * u / 2)
                       / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(one_way / (v / 4) - 1) < 1e-8
k = stick * v / 4
D = 2 * w * v / 3
phi = L * np.sqrt(2 * k / (D * w))
beta = np.sqrt(k * w / (2 * D))
delta = np.arctanh(beta)
assert abs(phi**2 - 0.75 * stick * A**2) < 1e-10
assert abs(beta**2 - 3 * stick / 16) < 1e-12
S = coverage(phi, A)
S_inert = 1 / np.cosh(phi)
S_example_2d = coverage_2d(k * w / D, A)
assert abs(S_example_2d / S - 1) < 2e-3
share = np.sinh(delta) / np.sinh(phi + delta)
extra = w * delta / (2 * beta)
s_fit = np.arccosh(1 / S)**2 / (0.75 * A**2)
a_si = const.value("lattice parameter of silicon")
conc = pressure / kT
rate_top = k * conc * 2 / (8 / a_si**3)

# ---- neglected effects ----
diameter = 0.5e-9
free_path = kT / (np.sqrt(2) * np.pi * diameter**2 * pressure)
W = ballistic(A, 0.0, 1.0)[0]
W_random = random_flights(A)
assert abs(W - W_random) < 0.004
D_slit = L * v / (4 * (1 / W - 1))


def field_coverage(diffusivity):
    """Coverage at the mouth reference and at the field reference."""
    ph = L * np.sqrt(2 * k / (diffusivity * w))
    de = np.arctanh(ph / (2 * A))
    drop = 2 / v * diffusivity * ph / L * np.tanh(ph + de)
    return coverage(ph, A), coverage(ph, A) / (1 + drop), drop


_, S_field, drop = field_coverage(D)
S_slit, S_slit_field, _ = field_coverage(D_slit)
b_react, top_react = ballistic(A, stick, stick)
b_inert, top_inert = ballistic(A, stick, 0.0)
b_fine = ballistic(A, stick, stick, 400, 40)[0]
assert abs(b_fine - b_react) < 1e-3
assert abs(b_react - S_slit_field) < 0.04
loss_model = 1 - S / S_inert
loss_ballistic = 1 - b_react / b_inert
assert abs(loss_ballistic / loss_model - 1) < 0.3

film = 20e-9
A_narrow = L / (w - 2 * film)
S_narrow = coverage(np.sqrt(0.75 * stick) * A_narrow, A_narrow)
barrier_eV, prefactor = 2.5, 1e15
desorption = prefactor * np.exp(-barrier_eV * const.e / kT)
hydrogen = 6 * k * conc / (2 / a_si**2) / desorption
s_blocked = stick * (1 - hydrogen)**2
S_blocked = coverage(np.sqrt(0.75 * s_blocked) * A, A)

print(f"Temperature: {T:.0f} K; pressure: {P_mTorr:.1f} mTorr")
print(f"Trench width: {w*1e9:.0f} nm; depth: {L*1e9:.0f} nm; A = {A:.0f}")
print(f"Sticking probability s: {stick:.3f}")
print(f"Mean thermal speed v: {v:.0f} m/s")
print(f"Reaction velocity k: {k*100:.1f} cm/s")
print(f"Knudsen diffusivity D: {D*1e4:.3f} cm2/s")
print(f"k w/D: {k*w/D:.5f}")
print(f"phi: {phi:.4f}; cosh: {np.cosh(phi):.4f}; sinh: {np.sinh(phi):.4f}")
print(f"beta: {beta:.5f}; delta: {delta:.5f}")
print(f"Coverage, inert floor: {S_inert:.4f}")
print(f"Coverage, reactive floor: {S:.4f}")
print(f"Ratio reactive/inert: {S/S_inert:.4f}")
print(f"Deep-trench limit of ratio 1/(1+beta): {1/(1+beta):.4f}")
print(f"Coverage from 2D diffusion: {S_example_2d:.4f}")
print(f"Equivalent extra depth: {extra*1e9:.2f} nm")
print(f"Floor share of consumption: {100*share:.2f} %")
print(f"Growth rate at mouth: {rate_top*6e10:.2f} nm/min")
print(f"Growth rate on floor: {rate_top*S*6e10:.2f} nm/min")
print(f"s fitted with inert-floor formula: {s_fit:.5f}")
print(f"Overestimate of s within the diffusion model: {100*(s_fit/stick-1):.1f} %")
print("Aspect ratio | phi | inert | reactive | ratio (same w, s; constant D, so coverages are increasingly too low at large A in molecular flow)")
for a in (5, 10, 20, 40):
    p = np.sqrt(0.75 * stick) * a
    c0, c1 = 1 / np.cosh(p), coverage(p, a)
    print(f"  {a:3d} | {p:.3f} | {c0:.4f} | {c1:.4f} | {c1/c0:.4f}")
print("Neglected effects:")
print(f"Molecular diameter (rough): {diameter*1e9:.1f} nm")
print(f"Mean free path: {free_path*100:.0f} cm")
print(f"Mouth drop (C_field-C(0))/C(0): {drop:.4f}")
print(f"Coverage relative to field, model D: {S_field:.4f}")
print(f"Slit transmission, view factors: {W:.4f}")
print(f"Slit transmission, random flights: {W_random:.4f}")
print(f"Diffusivity from slit transmission: {D_slit*1e4:.3f} cm2/s")
print(f"Coverage with that D, mouth reference: {S_slit:.4f}")
print(f"Coverage with that D, field reference: {S_slit_field:.4f}")
print(f"Ballistic floor/field, reactive floor: {b_react:.4f}")
print(f"Ballistic floor/field, inert floor: {b_inert:.4f}")
print(f"Ballistic floor/top wall, reactive floor: {b_react/top_react:.4f}")
print(f"Ballistic floor/top wall, inert floor: {b_inert/top_inert:.4f}")
print(f"Loss due to floor sink, model: {100*loss_model:.2f} %")
print(f"Loss due to floor sink, ballistic, relative to field: {100*loss_ballistic:.2f} %")
print(f"Diffusion-model coverage after {film*1e9:.0f} nm wall film: {S_narrow:.4f}")
print(f"H desorption (rough): {barrier_eV:.1f} eV, {prefactor:.0e} 1/s")
print(f"H desorption rate: {desorption:.1f} 1/s")
print(f"Hydrogen site fraction estimate: {hydrogen:.4f}")
print(f"Coverage with s reduced by blocking: {S_blocked:.4f}")
print("success")
```

Printed output:

```
Temperature: 950 K; pressure: 0.1 mTorr
Trench width: 200 nm; depth: 2000 nm; A = 10
Sticking probability s: 0.010
Mean thermal speed v: 569 m/s
Reaction velocity k: 142.1 cm/s
Knudsen diffusivity D: 0.758 cm2/s
k w/D: 0.00375
phi: 0.8660; cosh: 1.3990; sinh: 0.9784
beta: 0.04330; delta: 0.04333
Coverage, inert floor: 0.7148
Coverage, reactive floor: 0.6938
Ratio reactive/inert: 0.9706
Deep-trench limit of ratio 1/(1+beta): 0.9585
Coverage from 2D diffusion: 0.6939
Equivalent extra depth: 100.06 nm
Floor share of consumption: 4.17 %
Growth rate at mouth: 3.47 nm/min
Growth rate on floor: 2.41 nm/min
s fitted with inert-floor formula: 0.01099
Overestimate of s within the diffusion model: 9.9 %
Aspect ratio | phi | inert | reactive | ratio (same w, s; constant D, so coverages are increasingly too low at large A in molecular flow)
    5 | 0.433 | 0.9131 | 0.8972 | 0.9826
   10 | 0.866 | 0.7148 | 0.6938 | 0.9706
   20 | 1.732 | 0.3431 | 0.3297 | 0.9609
   40 | 3.464 | 0.0625 | 0.0600 | 0.9586
Neglected effects:
Molecular diameter (rough): 0.5 nm
Mean free path: 89 cm
Mouth drop (C_field-C(0))/C(0): 0.0832
Coverage relative to field, model D: 0.6405
Slit transmission, view factors: 0.2406
Slit transmission, random flights: 0.2399
Diffusivity from slit transmission: 0.901 cm2/s
Coverage with that D, mouth reference: 0.7312
Coverage with that D, field reference: 0.6733
Ballistic floor/field, reactive floor: 0.6852
Ballistic floor/field, inert floor: 0.7016
Ballistic floor/top wall, reactive floor: 0.7344
Ballistic floor/top wall, inert floor: 0.7507
Loss due to floor sink, model: 2.94 %
Loss due to floor sink, ballistic, relative to field: 2.34 %
Diffusion-model coverage after 20 nm wall film: 0.5875
H desorption (rough): 2.5 eV, 1e+15 1/s
H desorption rate: 54.6 1/s
Hydrogen site fraction estimate: 0.0234
Coverage with s reduced by blocking: 0.7044
success
```
